\section*{Voltage Probe and Dephasing Probe at Finite Bias}

\section*{Problem}

A phase-coherent conductor joins two contacts, $L$ and $R$, and a probe $P$. At energy $E$ the transmission from contact $j$ into contact $i$, summed over channels, is $T_{ij}$. Electrons are independent apart from a mean-field potential, and each orbital channel carries two spins. The contacts have Fermi functions
\[
f_i(E)=\frac{1}{e^{(E-\mu_i)/\theta_i}+1},\qquad i=L,R,
\]
where $\theta_i$ is Boltzmann's constant times the temperature. Energies are measured from the Fermi energy $E_F$, with $\mu_L=eV/2$, $\mu_R=-eV/2$, $e>0$ and $V>0$. The current $I_i$ is $e$ times the net number of electrons leaving contact $i$ per unit time.

Two kinds of probe are considered. A \emph{dephasing probe} returns at each energy as many electrons as it absorbs at that energy. A \emph{voltage probe} is a floating contact in internal equilibrium: it has a Fermi function, and only its total current vanishes. It is \emph{isothermal} if a bath fixes its temperature, and \emph{adiabatic} if its net energy current also vanishes.

Take all $T_{ij}$ independent of energy, and the same for both probes, until part (e). Do not assume $T_{ij}=T_{ji}$. Electrons from each contact can reach the probe, so $T_{PL}>0$ and $T_{PR}>0$.

\begin{enumerate}
\item[(a)] Find the occupation of the dephasing probe.
\item[(b)] Find the chemical potential of the voltage probe, and compare the average currents for the two probes.
\item[(c)] Find the temperature of the adiabatic probe and the heat absorbed by the isothermal one.
\item[(d)] Can the two occupations coincide? Examine small bias, and compare the integral $W=\int f_P(1-f_P)\,dE$.
\item[(e)] How do the currents compare when the transmissions depend on energy?
\item[(f)] Evaluate the results for a wire with $T_{LR}=0.34701$, $T_{PL}=T_{LP}=0.61995$, $T_{PR}=T_{RP}=0.17004$, $V=0.5$ mV and $\theta_L=\theta_R=0.008617$ meV (0.1 K).
\end{enumerate}

\section*{Solution}

\subsection*{Spectral currents}

Contact $i$ with $N_i$ channels emits $N_if_i$ electrons per unit energy and time, in units of $2/h$, and receives $\sum_jT_{ij}f_j$, where $T_{ii}$ is the reflection. The net outflow is
\[
i_i(E)=N_if_i-\sum_jT_{ij}f_j,\qquad I_i=\frac{2e}{h}\int i_i(E)\,dE .
\]
Unitarity of the scattering matrix gives $\sum_jT_{ij}=N_i$ and $\sum_iT_{ij}=N_j$. Replacing $N_i$ by the first sum,
\begin{equation}
i_i=\sum_{j\ne i}T_{ij}(f_i-f_j).
\label{spectral}
\end{equation}
Both sums for the probe equal $N_P$. Removing $T_{PP}$ from each leaves
\begin{equation}
T_{PL}+T_{PR}=T_{LP}+T_{RP}\equiv T_\Sigma .
\label{sum}
\end{equation}
This holds with or without a magnetic field. Define also
\[
a=\frac{T_{PL}}{T_\Sigma},\qquad 1-a=\frac{T_{PR}}{T_\Sigma},\qquad 0<a<1 .
\]

\subsection*{(a) Dephasing probe}

Setting $i_P(E)=0$ in (\ref{spectral}) gives $T_\Sigma f_P=T_{PL}f_L+T_{PR}f_R$, so
\begin{equation}
f_D(E)=a f_L(E)+(1-a)f_R(E).
\label{twostep}
\end{equation}
This weighted mean lies between 0 and 1, as an occupation must. If $eV$ is much larger than $\theta_L$ and $\theta_R$, then $f_L\simeq1$ and $f_R\simeq0$ well inside the bias window. The occupation falls from 1 to $a$ near $\mu_R$, and from $a$ to 0 near $\mu_L$. The plateau height is the fraction of the probe's incoming transmission that belongs to $L$.

\subsection*{(b) Voltage probe and average current}

The integral of a difference of Fermi functions is needed. Let $s(x)$ be the unit step and $u=(E-\mu)/\theta$. For $u>0$ the difference $f-s(\mu-E)$ is $1/(e^u+1)$; for $u<0$ it is
\[
\frac1{e^{-|u|}+1}-1=-\frac1{e^{|u|}+1}.
\]
It is odd about $\mu$ and integrates to zero. For two Fermi functions of any temperatures, therefore,
\begin{equation}
\int(f-f')\,dE=\int[s(\mu-E)-s(\mu'-E)]\,dE=\mu-\mu' .
\label{zeroth}
\end{equation}
Extending the integral to $-\infty$ assumes that the band bottom lies many thermal energies below the chemical potentials.

For the voltage probe, with Fermi function $f_V$, zero total current means
\[
0=\int i_P\,dE=T_{PL}(\mu_P-\mu_L)+T_{PR}(\mu_P-\mu_R).
\]
Division by $T_\Sigma$ gives the unique solution
\begin{equation}
\mu_P=a\mu_L+(1-a)\mu_R=\left(a-\tfrac12\right)eV .
\label{mup}
\end{equation}
The probe temperature has dropped out.

The current from $L$ follows from (\ref{spectral}) and (\ref{zeroth}):
\begin{equation}
I_L=\frac{2e}{h}\left[T_{LR}\,eV+T_{LP}\int(f_L-f_P)\,dE\right].
\label{left}
\end{equation}
For the dephasing probe, $f_L-f_D=(1-a)(f_L-f_R)$, whose integral is $(1-a)eV$. For the voltage probe, the integral is $\mu_L-\mu_P=(1-a)eV$. With $1-a=T_{PR}/T_\Sigma$, both give
\begin{equation}
I_L=\frac{2e^2}{h}\,T_{\rm eff}V,\qquad
T_{\rm eff}=T_{LR}+\frac{T_{LP}T_{PR}}{T_{PL}+T_{PR}} .
\label{current}
\end{equation}
Summing the outflows over all contacts gives zero, and $I_P=0$, so $I_R=-I_L$ in both cases.

The currents agree because constant transmissions let the current sense $f_P$ only through its integral over energy. Charge conservation fixes that integral and leaves the shape free. No expansion in $V$ was made, and the contact temperatures may differ. In a mean-field calculation the $T_{ij}$ may change with bias; the equality then holds at each bias if both probes are given the same $T_{ij}$.

If no electron passes directly ($T_{LR}=0$) and $T_{LP}=T_{PL}$, equation (\ref{current}) becomes $1/T_{\rm eff}=1/T_{PL}+1/T_{PR}$, the series addition of two resistances. If both probe couplings vanish, $T_{\rm eff}\to T_{LR}$, the coherent two-terminal result.

\subsection*{(c) Energy balance}

The energy balance of a probe follows from the first energy moment of its occupation. Because $f-s(\mu-E)$ is odd about $\mu$,
\begin{align*}
\int E\,[f-s(\mu-E)]\,dE
&=\int(E-\mu)[f-s(\mu-E)]\,dE\\
&=2\theta^2\int_0^\infty\frac{u\,du}{e^u+1}=\frac{\pi^2\theta^2}{6}.
\end{align*}
The last integral is $\sum_{n\ge1}(-1)^{n+1}/n^2=\pi^2/12$, found by expanding $1/(e^u+1)$ in powers of $e^{-u}$. Since $\int E[s(\mu-E)-s(-E)]\,dE=\mu^2/2$,
\begin{equation}
\int E\,[f-s(-E)]\,dE=\frac{\mu^2}{2}+\frac{\pi^2\theta^2}{6}.
\label{moment}
\end{equation}

By (\ref{spectral}) and (\ref{twostep}), the spectral outflow of a voltage probe is
\begin{equation}
i_P=T_\Sigma(f_V-f_D).
\label{probeflow}
\end{equation}
The energy moment of $f_D-f_V$ is needed. The chemical potentials contribute half of
\begin{align*}
&a\mu_L^2+(1-a)\mu_R^2-[a\mu_L+(1-a)\mu_R]^2\\
&\quad=a(1-a)\mu_L^2+a(1-a)\mu_R^2-2a(1-a)\mu_L\mu_R\\
&\quad=a(1-a)(eV)^2 .
\end{align*}
Adding the thermal terms of (\ref{moment}),
\begin{equation}
\int E(f_D-f_V)\,dE=\frac{a(1-a)(eV)^2}{2}
+\frac{\pi^2}{6}\left[a\theta_L^2+(1-a)\theta_R^2-\theta_P^2\right].
\label{M}
\end{equation}

For the adiabatic probe this moment vanishes, and
\begin{equation}
\theta_P^2=a\theta_L^2+(1-a)\theta_R^2+\frac{3}{\pi^2}a(1-a)(eV)^2 .
\label{hot}
\end{equation}
For an isothermal probe with $\theta_P=\theta_L=\theta_R=\theta$, the energy absorbed per unit time is
\begin{equation}
\dot Q_P=-\frac2h\int E\,i_P\,dE=\frac{2}{h}\,T_\Sigma\,\frac{a(1-a)(eV)^2}{2}.
\label{heat}
\end{equation}
It is heat, independent of the energy origin, because the net particle current is zero. The total power dissipated, $I_LV$, is the same for all probes. The isothermal probe passes the part $\dot Q_P$ to its bath. The dephasing and adiabatic probes absorb no net energy, so all the heat is released in $L$ and $R$. Their occupations have the same first moment, so each contact receives the same heat in these two cases.

\subsection*{(d) The occupations differ}

Let both contacts have thermal energy $\theta$. Far above the window,
\[
f_D\simeq e^{-E/\theta}\left[a e^{\mu_L/\theta}+(1-a)e^{\mu_R/\theta}\right].
\]
A Fermi function equal to $f_D$ must decay at this rate, so its thermal energy is $\theta$ and its chemical potential is
\[
\mu_+=\theta\ln\left[a e^{\mu_L/\theta}+(1-a)e^{\mu_R/\theta}\right].
\]
Far below the window, $1-f_D\simeq e^{E/\theta}[ae^{-\mu_L/\theta}+(1-a)e^{-\mu_R/\theta}]$, which requires instead
\[
\mu_-=-\theta\ln\left[a e^{-\mu_L/\theta}+(1-a)e^{-\mu_R/\theta}\right].
\]
The exponential is strictly convex, so for $V\neq0$ the first bracket exceeds $e^{\mu_P/\theta}$ and the second exceeds $e^{-\mu_P/\theta}$. Hence
\[
\mu_-<\mu_P<\mu_+ .
\]
One Fermi function cannot have two chemical potentials, so $f_D$ is not a Fermi function at any nonzero bias.

With unequal contact temperatures, the hotter contact, of weight $w<1$, governs both tails. The same reading gives $\mu_+=\mu_h+\theta_h\ln w$ and $\mu_-=\mu_h-\theta_h\ln w$, where $h$ labels that contact. These again differ.

\paragraph{Small bias.} Let both contacts again have thermal energy $\theta$, and let $f_0$ be the isothermal probe function at this temperature, centred at $\mu_P$. From (\ref{mup}), $\mu_L-\mu_P=(1-a)eV$ and $\mu_R-\mu_P=-a\,eV$. For $eV\ll\theta$,
\begin{align*}
f_L&=f_0-(1-a)eV f_0'+\tfrac12(1-a)^2(eV)^2f_0''+\dots,\\
f_R&=f_0+a\,eV f_0'+\tfrac12a^2(eV)^2f_0''+\dots .
\end{align*}
In the weighted sum the linear terms cancel. The quadratic coefficient is $a(1-a)^2+(1-a)a^2=a(1-a)$, so
\[
f_D-f_0=\tfrac12a(1-a)(eV)^2f_0''+O(V^3).
\]
The adiabatic value of $\theta_P^2$ also departs from $\theta^2$ at order $V^2$. To first order in bias, all three occupations coincide.

\paragraph{A measure of shape.} For a Fermi function, $f(1-f)=-\theta\,df/dE$, so $W=\theta_P$. For the two-step function with equal contact temperatures,
\begin{align*}
f_D(1-f_D)={}&a^2f_L(1-f_L)+(1-a)^2f_R(1-f_R)\\
&+a(1-a)\left[f_L(1-f_R)+f_R(1-f_L)\right].
\end{align*}
Put $v=eV/\theta$. Since $f_i/(1-f_i)=e^{(\mu_i-E)/\theta}$, we have $f_L(1-f_R)=e^vf_R(1-f_L)$. The difference of these two products is $f_L-f_R$, so $f_R(1-f_L)=(f_L-f_R)/(e^v-1)$. Their sum is
\[
(f_L-f_R)\frac{e^v+1}{e^v-1}=(f_L-f_R)\coth\frac v2 .
\]
Integration gives
\begin{equation}
W_D=[a^2+(1-a)^2]\theta+a(1-a)\,eV\coth\frac{eV}{2\theta}.
\label{W}
\end{equation}
As $V\to0$ the last term tends to $2a(1-a)\theta$ and $W_D\to\theta$, as it must. For $eV\gg\theta$, with $a$ fixed, $W_D\simeq a(1-a)eV$, whereas (\ref{hot}) gives $W\simeq(\sqrt3/\pi)\sqrt{a(1-a)}\,eV$ for the adiabatic probe. The ratio of the adiabatic value to $W_D$ therefore tends to $(\sqrt3/\pi)/\sqrt{a(1-a)}$. Since $\sqrt{a(1-a)}\le1/2$, this limit is at least $2\sqrt3/\pi\simeq1.10$.

\subsection*{(e) Energy-dependent transmissions}

Equations (\ref{spectral})--(\ref{twostep}) and (\ref{probeflow}) hold at each energy. The direct term $T_{LR}(f_L-f_R)$ is common to both probes. With $b(E)=T_{LP}/T_\Sigma$, the difference of the currents from $L$ is
\begin{equation}
I_V-I_D=\frac{2e}{h}\int b\,T_\Sigma\,(f_D-f_V)\,dE .
\label{gap}
\end{equation}
Zero probe current means $\int T_\Sigma(f_D-f_V)\,dE=0$. If $b$ is constant, the difference vanishes, even when $T_\Sigma$, $a$ and $T_{LR}$ vary. Equality of the currents therefore needs less than constant transmissions, although formula (\ref{current}) was derived for constant ones.

For an adiabatic probe, $\int E\,T_\Sigma(f_D-f_V)\,dE=0$ as well. A function $b$ that is linear in energy then also gives equal currents, and only its departure from a straight line contributes.

For an isothermal probe with slowly varying transmissions, write $b\simeq b_0+b'E$. The constant part drops out. Evaluating the rest with $T_\Sigma$ and $a$ at $E_F$, and using (\ref{M}) with equal temperatures,
\begin{equation}
I_V-I_D\simeq\frac{2e}{h}\,b'\,T_\Sigma\,\frac{a(1-a)(eV)^2}{2}.
\label{leading}
\end{equation}
This estimate also needs a bias that is not too small. If $a$ has slope $a'$ at $E_F$, the integral in (\ref{gap}) contains the further term $b'T_\Sigma a'\,eV\,\pi^2\theta^2/3$, which is linear in $V$. It is negligible only for
\[
eV\gg\frac{2\pi^2|a'|\theta^2}{3a(1-a)} ,
\]
and at smaller bias it can reverse the sign of the difference. Where (\ref{leading}) holds, the sign follows $b'$. The isothermal probe then absorbs electrons at high energy and returns them lower down; if $b$ rises with energy, the returned electrons reach $L$ less readily, and the net current out of $L$ grows.

\subsection*{(f) Numbers for a wire}

The transmissions belong to a single-mode wire with effective mass $0.067$ electron masses and $E_F=10$ meV above the band bottom. It is a chain of 5 nm cells with hopping 22.746 meV. The probe is a third chain of the same kind, attached with $0.7$ of that hopping, 50 nm from a barrier of 30 meV on one cell. The values given are those at $E_F$. They belong to this lattice model and not to every wire of the same mass: the side chain acts on its contact cell like an attractive potential, whose depth times width grows as the cell shrinks, so at fixed hopping ratio the transmissions between different contacts fall towards zero. With the same hopping ratio, barrier width and distance from probe to barrier centre, $T_{\rm eff}$ is 0.480 for 5 nm cells, 0.420 for 1.67 nm cells and 0.196 for 1 nm cells. There is no magnetic field, so $T_{ij}=T_{ji}$ and $b=a$.

The combinations needed are
\begin{align*}
T_\Sigma&=0.61995+0.17004=0.78999,\\
a&=0.61995/0.78999=0.7848,\qquad a(1-a)=0.1689,\\
T_{\rm eff}&=0.34701+\frac{0.61995\times0.17004}{0.78999}=0.4805 .
\end{align*}
(In the numerical output $T_\Sigma$ appears as \texttt{T\_P} without a unit; \texttt{T\_P} given in K is the probe temperature.) With $2e^2/h=77.48\ \mu$S, the current for every probe is
\[
I=77.48\ \mu{\rm S}\times0.4805\times0.5\ {\rm mV}=18.61\ {\rm nA}.
\]
The voltage probe floats at $\mu_P=0.2848\times0.5=0.142$ meV. If adiabatic, it has
\[
\theta_P=\sqrt{0.008617^2+\frac{3\times0.1689\times0.5^2}{\pi^2}}\ {\rm meV}=0.1136\ {\rm meV},
\]
or 1.32 K, thirteen times the contact temperature. If held at 0.1 K, it absorbs 1.29 pW of the total Joule power of 9.31 pW; the remainder is released in $L$ and $R$.

The occupations at five energies are:

\begin{center}
\begin{tabular}{cccc}
$E$ (meV) & dephasing & isothermal & adiabatic\\
\hline
$-0.25$ & 0.892 & 1.000 & 0.969\\
$-0.10$ & 0.785 & 1.000 & 0.894\\
$0.10$ & 0.785 & 0.993 & 0.592\\
$0.20$ & 0.782 & 0.001 & 0.376\\
$0.25$ & 0.392 & 0.000 & 0.279
\end{tabular}
\end{center}

The plateau is visible because $eV/\theta=58$. At $E=\mu_R$ the dephasing value is $a+(1-a)/2=0.892$, and at $E=\mu_L$ it is $a/2=0.392$. The isothermal function has one sharp step near 0.142 meV; the adiabatic one has a single broad slope. The tails of the two-step function call for $\mu_-=-0.237$ meV and $\mu_+=0.248$ meV, almost the full bias apart.

For the shape measure, (\ref{W}) gives
\[
W_D=0.6622\times0.008617+0.1689\times0.5=0.0902\ {\rm meV},
\]
since $\coth(29)\simeq1$. The isothermal and adiabatic values are 0.0086 and 0.1136 meV.

\paragraph{Effect of energy dependence.} With the full energy-dependent transmissions of the chain, the currents are 18.625 nA (dephasing), 18.742 nA (isothermal) and 18.636 nA (adiabatic). Relative to the dephasing value, the isothermal current is higher by 0.63\% and the adiabatic one by 0.06\%. The slope $b'=0.0915$ per meV in (\ref{leading}) predicts an isothermal excess of 0.118 nA; the computed excess is 0.117 nA. At 0.05 mV, the ratio of the computed to the predicted excess is 1.004. The much smaller adiabatic excess of 0.011 nA comes from the departure of $b$ from a straight line, as shown in (e).

\paragraph{Relation to real wires.} The mass, Fermi energy, temperature and bias are roughly those of low-temperature experiments on GaAs electron gases. A single mode filled to 10 meV is on the high side, since subbands in gate-defined wires are typically a few meV apart, and gates make smoother barriers than one 5 nm cell. Real devices also break the assumption of constant transmissions. Here $T_{\rm eff}$ ranges from 0.450 to 0.513 over the bias window, from about 6\% below to 7\% above its value at $E_F$. A rigid shift of the band bottom by up to $eV/2$ would therefore move the current by up to about 7\%, for both probes alike within the constant-transmission description. The difference between probes is much smaller: for the unshifted wire, the isothermal current exceeds the dephasing one by 0.63\%, and with the band bottom shifted by $eV/2$ either way the excess lies between 0.48\% and 0.83\%. These figures are for 5 nm cells. Like $T_{\rm eff}$, the excess depends on the lattice model: for the unshifted wire it is 0.94\% with 1.67 nm cells and 0.97\% with 1 nm cells.

Phonons can cool a real floating contact to a temperature between the adiabatic and bath values. By (\ref{M}), the leading current difference then lies between the adiabatic and isothermal results. The neglect of the band bottom is safe here, since $E_F/\theta_P=88$ even for the hot probe. Charging, interactions beyond the mean field, further subbands and the self-consistent potential profile are not included. In a single-mode wire with a barrier, such interactions can change the transmission at low temperature. The equality concerns average currents; current noise requires a separate calculation.

\section*{Calculated quantities}
\begin{verbatim}
effective mass 0.067 m_e, Fermi energy 10.0 meV
lattice cell 5.0 nm, hopping 22.746 meV
barrier 30.0 meV on one cell, probe hopping ratio 0.7
probe-barrier distance 50.0 nm
bath 0.1 K, kT 0.008617 meV, bias 0.5 mV, eV/kT 58.02
T_LR 0.34701, T_PL 0.61995, T_PR 0.17004
T_P 0.78999, plateau height a 0.78476, T_eff 0.48045
constant T, dephasing: current 18.61296 nA
constant T, isothermal: current 18.61296 nA
constant T, adiabatic: current 18.61296 nA
mu_P isothermal 0.142380, adiabatic 0.142380 meV
adiabatic kT_P 0.113622 meV, T_P 1.3185 K
heat into isothermal probe 1.29237 pW
total Joule power I*V 9.30648 pW
E-E_F (meV): f dephasing, f isothermal, f adiabatic
 -0.40: 1.00000, 1.00000, 0.99162
 -0.25: 0.89238, 1.00000, 0.96933
 -0.10: 0.78476, 1.00000, 0.89409
  0.00: 0.78476, 1.00000, 0.77784
  0.10: 0.78476, 0.99274, 0.59218
  0.20: 0.78240, 0.00125, 0.37587
  0.25: 0.39238, 0.00000, 0.27945
  0.40: 0.00000, 0.00000, 0.09386
W dephasing: 0.090162 meV
W isothermal: 0.008617 meV
W adiabatic: 0.113622 meV
two-step tail potentials: mu_- -0.236764, mu_+ 0.247911 meV
largest spectral probe current / (2e/h): isothermal 0.6172, adiabatic 0.3370
energy-dependent T, dephasing: current 18.62472 nA
energy-dependent T, isothermal: current 18.74217 nA
energy-dependent T, adiabatic: current 18.63619 nA
isothermal minus dephasing 0.11745 nA, 0.6306 percent
adiabatic minus dephasing 0.011469 nA, 0.06158 percent
slope of b at E_F 0.09153 per meV
leading estimate of isothermal gap 0.11829 nA
isothermal gap / estimate at 0.05 mV: 1.0039
T_eff over bias window: 0.44958 to 0.51309
degeneracy E_F/kT_P (adiabatic) 88.01
\end{verbatim}
